MARGIN COMMENTS ON TIME STEPPING FOR DOPANT DIFFUSION

[1] "Diffusion on a mesh is a system of ordinary differential equations."

Premises. The dopant concentration C(x,t) obeys ∂C/∂t = ∂/∂x (D ∂C/∂x) in one dimension. The mesh has M cells of equal width h, numbered j = 0 … M−1, and no dopant crosses the two ends. Balancing the fluxes through the walls of cell j gives

dC_j/dt = [D_{j+1/2} (C_{j+1} − C_j) − D_{j−1/2} (C_j − C_{j−1})] / h²,

where D_{j+1/2} ≥ 0 belongs to the wall between cells j and j+1, and the end walls carry no term. For the stability comments, [2] to [7], each wall keeps its D in time, so that dC/dt = A C with a constant matrix A. For the error comment, [8], the right-hand side may be any smooth function f(C), which admits a D that depends smoothly on concentration.

[2] "No mode grows; for uniform D and many cells the fastest decays at a rate of about 4D/h²."

The matrix A is symmetric, because cells j and j+1 are coupled by the same number D_{j+1/2}/h² in both directions. Its eigenvalues λ are therefore real and its eigenvectors can be chosen orthonormal. To bound λ, multiply the equation of cell j by C_j and add over all cells. Each inner wall then contributes one square:

−Σ C_j (A C)_j = Σ D_{j+1/2} (C_{j+1} − C_j)² / h².

The right side is not negative, so λ ≤ 0. Further, (a − b)² ≤ 2a² + 2b², and each cell touches at most two inner walls. The right side is therefore at most (4D_max/h²) Σ C_j², with D_max the largest wall value. Hence −4D_max/h² ≤ λ ≤ 0.

For uniform D > 0 the modes are explicit. Put θ_k = kπ/(2M) and v_j = cos((2j+1)θ_k), with k = 0 … M−1. The addition theorem gives v_{j+1} + v_{j−1} − 2v_j = −4 sin²θ_k v_j. The closed ends require v_{−1} = v_0 and v_M = v_{M−1}, and the cosine meets both conditions. Therefore

λ_k = −(4D/h²) sin²θ_k.

These are M different eigenvalues, so the list is complete. The fastest mode, k = M−1, changes sign from each cell to the next. Since θ_{M−1} = π/2 − π/(2M), its rate is (4D/h²) cos²(π/(2M)).

[3] "It suffices to test the scalar equation."

Each method below, applied to dC/dt = A C with step Δt, multiplies the part of C along an eigenvector by a number R(z), where z = λΔt. Write q = −z ≥ 0. Because the eigenvectors are orthonormal, Σ C_j² is the sum of the squared mode amplitudes. If |R| ≤ 1 for every mode, this sum cannot grow from step to step. That is the meaning of "stable" here. The exact factor over one step is e^z = e^(−q), which lies between 0 and 1.

[4] "Explicit Euler needs D Δt/h² ≤ 1/2."

Explicit Euler sets C_{n+1} = C_n + Δt A C_n, so R = 1 − q. The condition |1 − q| ≤ 1 means q ≤ 2. By [2], q ≤ 4D_max Δt/h², and so D_max Δt/h² ≤ 1/2 is sufficient, also when D varies from wall to wall.

Is it necessary? Take uniform D and write r = D Δt/h². The fastest mode has q = 4r cos²(π/(2M)), so the condition on M cells is

r ≤ 1 / (2 cos²(π/(2M))).

The right side exceeds 1/2 for finite M > 1 and tends to 1/2 as M → ∞. Thus 1/2 is the largest bound that serves every mesh size M.

[5] "Crank–Nicolson is stable, but its amplification tends to −1."

The trapezoidal rule, abbreviated TR, sets C_{n+1} = C_n + (Δt/2)(A C_n + A C_{n+1}). Hence

R = (1 − q/2)/(1 + q/2) = −1 + 2/(1 + q/2).

For q > 0 the last fraction lies between 0 and 2, so |R| < 1 for any step size. For q > 2 the factor is negative, and for q → ∞ it tends to −1. A stiff mode, meaning one with q ≫ 1, should vanish within a step. Here it changes sign at each step and keeps nearly its full size. Stability in the sense of [3] does not forbid this.

[6] "The second stage is BDF2 with unequal spacing."

TR-BDF2 divides the step at t_n + γΔt, with 0 < γ < 1. The first stage is the trapezoidal rule over the part γΔt:

C_γ = C_n + (γΔt/2) [f(C_n) + f(C_γ)].

The second stage uses the two known values and the slope at the new time:

C_{n+1} = α C_γ + β C_n + δ Δt f(C_{n+1}).

The weights follow from the demand that the formula reproduce the functions 1, τ and τ² of τ = (t − t_n)/Δt:

1 = α + β,
1 = αγ + δ,
1 = αγ² + 2δ.

Twice the second line minus the third gives 1 = αγ(2 − γ). Therefore

α = 1/(γ(2−γ)),
δ = 1 − αγ = (1−γ)/(2−γ),
β = 1 − α = −(1−γ)²/(γ(2−γ)).

[7] "TR-BDF2 is L-stable."

Definitions: a method is A-stable if |R(z)| ≤ 1 wherever Re z ≤ 0. It is L-stable if in addition R(z) → 0 as |z| → ∞.

For f = λC the first stage multiplies by R_γ = (1 + γz/2)/(1 − γz/2). The second stage then gives R = (αR_γ + β)/(1 − δz). Put in the weights:

R = [R_γ − (1−γ)²] / (γ [(2−γ) − (1−γ)z]).

Over the denominator 1 − γz/2, the square bracket in the numerator becomes

1 − (1−γ)² + (γz/2)[1 + (1−γ)²] = γ(2−γ) + (γz/2)[1 + (1−γ)²].

Cancel γ and multiply above and below by 2. The result is R = N/P with

N = 2(2−γ) + [1 + (1−γ)²] z,
P = (2 − γz) [(2−γ) − (1−γ)z].

N has degree 1 and P has degree 2, so R → 0 as |z| → ∞. The first stage alone still tends to −1. The second stage turns this into a bounded numerator and divides it by 1 − δz, which grows without bound.

For A-stability, look first at the imaginary axis, z = iy with real y. Multiplied out,

P = 2(2−γ) − (2−γ²)z + γ(1−γ)z².

Hence

|P|² = [2(2−γ) − γ(1−γ) y²]² + (2−γ²)² y²,
|N|² = 4(2−γ)² + (2−2γ+γ²)² y².

In |P|² − |N|² the constants cancel. The coefficient of y² is

(2−γ²)² − (2−2γ+γ²)² − 4γ(1−γ)(2−γ).

The difference of squares equals [2γ(1−γ)][2(2−γ)], so this coefficient is zero. What remains is

|P|² − |N|² = γ²(1−γ)² y⁴ ≥ 0.

So |R| ≤ 1 on the imaginary axis. The poles of R lie at z = 2/γ and z = (2−γ)/(1−γ), both positive. R is therefore analytic for Re z ≤ 0 and vanishes at infinity, and the maximum-modulus theorem carries |R| ≤ 1 from the axis to the whole left half-plane. This proves L-stability for every γ between 0 and 1.

[8] "The local error is K Δt³ C‴."

Convention: the local error is the exact solution minus the computed one after a single step begun on the exact solution. Primes denote time derivatives. Let u(t) solve u′ = f(u) with u(t_n) = C_n, and let E_γ and E_1 be the errors after the first and second stages. The mesh is fixed, f is smooth and Δt → 0.

Insert u into the first stage. By Taylor expansion about t_n the terms up to Δt² cancel, and the third-order terms leave

(γΔt)³ u‴ (1/6 − 1/4) = −(γΔt)³ u‴/12.

Subtract the equation that C_γ satisfies. The difference f(u) − f(C_γ) is of the order of E_γ and carries a factor Δt, so it enters at order Δt⁴. Hence

E_γ = −γ³ Δt³ u‴/12 + O(Δt⁴).

Insert u into the second stage. The weights reproduce 1, τ and τ², so the first remainder comes from the term τ³ Δt³ u‴/6:

Δt³ u‴ [1/6 − αγ³/6 − δ/2]
= Δt³ u‴ [(2−γ) − γ² − 3(1−γ)] / (6(2−γ))
= −Δt³ u‴ (1−γ)² / (6(2−γ)).

The second stage also inherits αE_γ = −γ² Δt³ u‴/(12(2−γ)) from the first. Adding the two contributions,

E_1 = K Δt³ u‴ + O(Δt⁴),
K = −[2(1−γ)² + γ²]/(12(2−γ)) = (−3γ² + 4γ − 2)/(12(2−γ)).

No linearity was used. For a linear mode u‴ = λ³u, so the expansion is one in powers of q and describes modes with q ≪ 1. The stiff modes are governed by [7].

[9] "The magnitude of K is smallest at γ = 2 − √2."

Put s = 2 − γ, so that 1 < s < 2. Then 3γ² − 4γ + 2 = 3s² − 8s + 6, and

|K| = (3s² − 8s + 6)/(12s) = (s + 2/s)/4 − 2/3.

The inequality of arithmetic and geometric means gives s + 2/s ≥ 2√2, with equality at s = √2. This value lies inside the interval. The minimum is therefore at γ = 2 − √2, where

|K| = √2/2 − 2/3 = 0.0404.

At γ = 1 the formula returns 1/12, the value of the trapezoidal rule over the whole step. The minimum is 0.485 times that.

[10] "At this γ both stages share one Jacobian form."

Each stage is an implicit equation. With J = ∂f/∂C, Newton's method needs these matrices:

first stage: 1 − (γ/2) Δt J,
second stage: 1 − [(1−γ)/(2−γ)] Δt J.

The prefactors agree if γ(2−γ) = 2(1−γ), that is, γ² − 4γ + 2 = 0. The root between 0 and 1 is γ = 2 − √2, the same value as in [9]. If f is linear, J = A in both stages and the two matrices are identical, so one factorisation serves both. If D depends on C, the form is shared, while J is taken at the state of each stage.

With a = γ/2 = 1 − 1/√2, both factors of P in [7] become multiples of 1 − az. Since R = 1 + z + … for small z, the numerator must be 1 + (1−2a)z, and 1 − 2a = √2 − 1. In terms of q,

R = [1 − (√2−1)q] / (1 + aq)².

This is negative for q > √2 + 1. Setting dR/dq = 0 gives a(1−2a)q = 1, or q = 4 + 3√2, where R = −(√2−1)/2 = −0.207. L-stability thus permits a change of sign, but at this γ a mode that changes sign loses at least the fraction 1 − (√2−1)/2 of its amplitude in that step.

[11] "A box front excites the stiff modes."

Let M be even and let D be uniform. Initially C = C_0 in the left half of the cells and zero in the right half. Follow the drop across the front, from cell M/2−1 to cell M/2, in units of C_0.

The squared length of mode k ≥ 1 is M/2. The overlap of the box with this mode is the sum of cos((2j+1)θ_k) over the left half, which equals sin(kπ/2)/(2 sin θ_k). The mode's own drop across the front is 2 sin(kπ/2) sin θ_k. Multiply overlap and drop and divide by M/2. The factors sin θ_k cancel, leaving (2/M) sin²(kπ/2). This is 2/M for odd k and zero for even k, and the uniform mode k = 0 has no drop. After n steps, therefore,

drop = (2/M) Σ_{k odd} R(−q_k)^n, with q_k = 4r sin²θ_k.

The M/2 odd modes enter with equal weight, the stiffest included. Exact integration in time replaces R^n by e^(−nq_k). Every term is then positive, and so is the drop.

[12] Numerical illustration: an arsenic box front at 1050 °C.

The model has 40 cells of h = 1 nm with the front in the middle. The arsenic diffusivity at this temperature is an assumed, uniform D = 5 × 10⁻¹⁴ cm²/s. The results below belong to this model.

By [4], the bound that serves every mesh size limits explicit Euler to Δt = h²/(2D) = 0.100 s. Choose instead Δt = 2 s, so that r = 10.0, and take five steps, 10.0 s in all.

The stiffest mode has q = 39.9. Its factors per step are:

explicit Euler: −38.9
Crank–Nicolson: −0.905
TR-BDF2 with γ = 2 − √2: −0.0964

The drop across the front after five steps, in units of C_0, is:

exact in time on this mesh: 0.03992
Crank–Nicolson: −0.2764
TR-BDF2: 0.03970

The Crank–Nicolson drop is negative: the computed arsenic concentration rises on crossing the front from the doped side. The TR-BDF2 drop has the right sign and differs from the exact one by less than 2 percent.

The slowest decaying mode, k = 1, tests the error constant. It has q = 0.0617. Since Δt³C‴ = −q³C, the local error predicted by [8] is |K|q³ = 9.48 × 10⁻⁶ of the mode's amplitude. The direct difference e^(−q) − R is 8.96 × 10⁻⁶, which agrees with the prediction to within a tenth.